# The Thickness Gap Between Two Cabrera-Mott Films

## Problem

Two oxide films grow on the same metal under identical conditions. Each obeys the Cabrera-Mott law in its strong-field form,

$$
\frac{dX}{dt}=u\,e^{L/X},\qquad L=23\ \text{nm},
$$

where $X$ is the thickness averaged over the surface and $u$ is a constant rate. At $t=0$ film A has $X_A=1.00$ nm and film B has $X_B=1.01$ nm. Their growth histories are separated by a constant time lag. How much thicker is B at the moment when A reaches $X_f=2$ nm?

## A tempting solution

The growth rate depends on thickness alone, not on the clock. Film B therefore does now what film A will do a fixed time $\tau$ later:

$$
X_B(t)=X_A(t+\tau).
$$

The two growth curves have the same shape, and one is a rigid displacement of the other. A rigid displacement preserves the distance between curves. The films began 0.01 nm apart, so they remain 0.01 nm apart, and B measures 2.01 nm when A measures 2.00 nm.

## Where it fails

The first two sentences are correct, and so is the equation. The fault lies in the word "distance". The displacement is along the time axis, so it preserves the horizontal separation of the curves. The thickness gap is their vertical separation at one instant. For a small lag,

$$
X_B(t)-X_A(t)=X_A(t+\tau)-X_A(t)\approx\tau\,\frac{dX_A}{dt}.
$$

A constant $\tau$ gives a constant gap only if the growth rate is constant. Here it falls steeply as the film thickens.

The sign of the change follows without approximation. Let $g=X_B-X_A>0$. Dividing $dg/dt$ by $dX_A/dt$ gives

$$
\frac{dg}{dX_A}=\frac{u e^{L/(X_A+g)}-u e^{L/X_A}}{u e^{L/X_A}}
=\exp\!\left[\frac{L}{X_A+g}-\frac{L}{X_A}\right]-1<0,
$$

because $L/(X_A+g)<L/X_A$. The thinner film grows faster at every instant and the gap shrinks.

## The law and its assumptions

In atomic units the elementary charge is 1. An ion of charge $Z$ must cross a barrier $W$ to enter or cross the oxide. The barrier top lies half a hop distance, $a$, from the starting site. A fixed potential difference $V$, the Mott potential, stands across the film. If space charge is negligible, the field is uniform and equals $V/X$. It does work $ZaV/X$ on the ion up to the barrier top, which lowers the barrier to $W-ZaV/X$.

With attempt frequency $\nu$ and thickness gain $b$ per hop, the growth rate is

$$
\frac{dX}{dt}=b\nu\exp\!\left[-\frac{W-ZaV/X}{kT}\right]
=\underbrace{b\nu e^{-W/kT}}_{u}\;e^{L/X},
\qquad L=\frac{ZaV}{kT}.
$$

For a backward hop the field raises the barrier to $W+ZaV/X$. If forward and backward hops start from equally filled sites, their ratio is

$$
\frac{e^{-(W+ZaV/X)/kT}}{e^{-(W-ZaV/X)/kT}}=e^{-2L/X}.
$$

At 2 nm this is $e^{-23}=1.0\times10^{-10}$, so dropping backward hops is safe here.

## Right solution

**The time lag.** Separating variables gives $e^{-L/X}dX=u\,dt$. Define

$$
F(X)=\int_0^X e^{-L/x}\,dx,
$$

so that each film satisfies $F(X(t))=F(X(0))+ut$. Integration by parts, using $d(e^{-L/x})/dx=(L/x^2)e^{-L/x}$, gives

$$
F(X)=Xe^{-L/X}-L\int_0^X\frac{e^{-L/x}}{x}\,dx.
$$

In the last integral put $s=L/x$. Then $dx/x=-ds/s$, and the limits $0$ and $X$ become $\infty$ and $L/X$. Hence

$$
F(X)=Xe^{-L/X}-L\,E_1(L/X),\qquad
E_1(z)=\int_z^\infty\frac{e^{-s}}{s}\,ds.
$$

Choose $\tau$ as the time A needs to grow from 1.00 to 1.01 nm:

$$
u\tau=F(1.01\ \text{nm})-F(1.00\ \text{nm}).
$$

Then

$$
F(X_A(t+\tau))=F(1.00\ \text{nm})+u\tau+ut=F(1.01\ \text{nm})+ut=F(X_B(t)).
$$

Since $F$ increases with $X$, equal values of $F$ mean equal thicknesses. This proves that the lag is constant.

**The gap.** Let A reach $X_f$ at time $t_f$. The two films then satisfy

$$
F(X_f)=F(1.00\ \text{nm})+ut_f,\qquad F(X_f+g)=F(1.01\ \text{nm})+ut_f.
$$

Subtracting the first from the second removes $t_f$:

$$
\int_{X_f}^{X_f+g}e^{-L/x}dx=\int_{1.00\ \text{nm}}^{1.01\ \text{nm}}e^{-L/x}dx=u\tau .
$$

The prefactor $u$ has also gone: neither integral contains it. It sets how long growth takes, but not the gap at a stated thickness.

On the left, expand the integrand about $X_f$. Its logarithmic slope there is $L/X_f^2$, so

$$
u\tau=g\,e^{-L/X_f}\left[1+\frac{Lg}{2X_f^2}+\cdots\right],
\qquad
g\approx u\tau\,e^{L/X_f}.
$$

The second relation says that the gap is the lag times the current growth rate.

**The integral on the right.** With $s=L/x$ and $dx=-(L/s^2)ds=-(x^2/L)ds$,

$$
u\tau=\int_{L/1.01}^{L/1.00}\frac{x^2}{L}\,e^{-s}\,ds,
$$

where lengths are in nm. Across this interval $x^2$ runs from 1.0000 to 1.0201 nm². Replacing it by the product $1.00\times1.01=1.01$ nm² changes the integrand by at most about 1%, and leaves an elementary integral:

$$
u\tau\approx\frac{1.01}{23}\left(e^{-23/1.01}-e^{-23}\right)
=0.043913\left(e^{0.22772}-1\right)e^{-23}\ \text{nm}.
$$

Since $e^{0.22772}-1=0.25574$, this is $0.011230\,e^{-23}$ nm. Multiplication by $e^{L/X_f}=e^{11.5}$ gives

$$
g\approx0.011230\,e^{-11.5}\ \text{nm}
=0.011230\times1.0130\times10^{-5}\ \text{nm}
=1.1376\times10^{-7}\ \text{nm}.
$$

Numerical quadrature of the integral, followed by a root search for $g$, gives $1.1381\times10^{-7}$ nm. The hand value is 0.04% below it. The neglected term $Lg/(2X_f^2)$ is about $3\times10^{-7}$, which justifies the expansion. The answer is therefore

$$
g=1.14\times10^{-7}\ \text{nm}=1.14\times10^{-6}\ \text{angstrom}.
$$

The initial gap has shrunk by a factor of $8.8\times10^4$.

**A smaller trap.** One could estimate the lag as 0.01 nm divided by the growth rate at 1.00 nm. The gap would then be the initial gap times the ratio of rates, $0.01\times1.0130\times10^{-5}=1.013\times10^{-7}$ nm. This is 11% below the quadrature result. The initial gap is small compared with the thickness, but the relevant comparison is with $X^2/L=0.043$ nm, the distance over which the rate changes by a factor of about $e$. Between 1.00 and 1.01 nm the rate already falls by 20%, so A takes longer to cross the interval than its initial rate suggests.

## Numbers for a titanium-like film

Rough values in the regime of titanium oxidising in air are $Z=4$, $2a=b=0.30$ nm, $W=1.2$ eV, $\nu=10^{13}\ \text{s}^{-1}$ and $T=300$ K. They are model inputs, not a fit to a measured film. With $kT=0.02585$ eV, the stated $L$ requires

$$
V=\frac{LkT}{Za}=\frac{23\times0.02585}{4\times0.15}\ \text{V}=0.991\ \text{V}.
$$

The prefactor is $u=b\nu e^{-W/kT}=2.08\times10^{-8}$ nm/s. The growth rate is then 203 nm/s at 1.00 nm and $2.053\times10^{-3}$ nm/s at 2.00 nm. The lag is

$$
\tau=\frac{1.1529\times10^{-12}\ \text{nm}}{2.080\times10^{-8}\ \text{nm/s}}
=5.54\times10^{-5}\ \text{s},
$$

and the gap can be recovered as $2.053\times10^{-3}\times5.543\times10^{-5}=1.138\times10^{-7}$ nm.

Evaluating $[F(2.00\ \text{nm})-F(1.00\ \text{nm})]/u$ gives 73 s for A to reach 2 nm. The lag survives all this time, but it is less than a millionth of the elapsed time. Solving the gap equation at intermediate thicknesses shows how early the gap closes:

| $X_A$ (nm) | gap (nm) |
|---|---|
| 1.00 | $1.00\times10^{-2}$ |
| 1.05 | $3.62\times10^{-3}$ |
| 1.10 | $1.37\times10^{-3}$ |
| 1.20 | $2.43\times10^{-4}$ |
| 1.50 | $5.26\times10^{-6}$ |
| 2.00 | $1.14\times10^{-7}$ |

The final gap cannot be an atomic height. It is a difference of averages: a step one hop distance high, covering a fraction $g/b=3.8\times10^{-7}$ of the surface, would produce it. The law uses only the average thickness and neglects the different local growth rates at such steps.

## Two limits

**A much thinner start.** Suppose A had started with almost no oxide, while B still started at 1.01 nm. The lag would then satisfy $u\tau<F(1.01\ \text{nm})$. In the variable $s$, $F(X)=\int_{L/X}^{\infty}(L/s^2)e^{-s}ds$, and $L/s^2$ is largest at the lower limit, where it equals $X^2/L$. Therefore

$$
F(X)<\frac{X^2}{L}e^{-L/X}.
$$

Since $e^{-L/x}$ increases with $x$, we also have $g e^{-L/X_f}<u\tau$. At $X_f=2$ nm,

$$
g<\frac{1.0201}{23}\,e^{11.5-22.7723}\ \text{nm}<5.7\times10^{-7}\ \text{nm}.
$$

Within this law, even a start from zero thickness leaves almost no trace at 2 nm. The law cannot be trusted that far down, however. The linearly lowered barrier vanishes at $X=ZaV/W=0.50$ nm for the present values.

**Very thick films.** If $X_f\gg L$, the strong-field formula would give $g\to u\tau$, a constant. That limit is false, because backward hops can no longer be dropped. With equally filled sites the net rate is $u(e^{L/X}-e^{-L/X})=2u\sinh(L/X)$, which tends to $2uL/X$. If $V$ stays fixed, this law also depends on $X$ alone, so the lag remains constant, and the gap tends to $2uL\tau/X$. It goes to zero as the film thickens. This is a limit of the hopping law, not a forecast for a real thick film: electron tunnelling cannot maintain $V$ across such a thickness, and space charge may no longer be negligible.

## What the model leaves out

**Curvature of the barrier lowering.** The expression $W-ZaV/X$ is linear in the field. To size the correction, take a cosine barrier with period $b=2a$:

$$
U(x)=-\frac W2\cos\frac{2\pi x}{b}-\frac{ZV}{X}x.
$$

Setting $dU/dx=0$ gives $\sin(2\pi x/b)=f$, with $f=ZVb/(\pi WX)$. The minimum lies at phase $\arcsin f$ and the maximum at $\pi-\arcsin f$. The cosine contributes $W\sqrt{1-f^2}$ to the energy difference. The phase difference is $\pi-2\arcsin f=2\arccos f$, so the field subtracts

$$
\frac{ZV}{X}\,\frac{b}{2\pi}\,2\arccos f=Wf\arccos f.
$$

The barrier is therefore

$$
\Delta U=W\left[\sqrt{1-f^2}-f\arccos f\right]
=W-\frac{\pi Wf}{2}+\frac{Wf^2}{2}+\cdots .
$$

The linear term equals $ZaV/X$, as it should. Together, the terms beyond the linear one raise the barrier from 0.605 to 0.666 eV at 1 nm, and from 0.903 to 0.918 eV at 2 nm. These shifts multiply the rates by 0.097 and 0.561 respectively. The early rate suffers more, so the lag lengthens more than the final rate drops. Repeating the quadrature and root search with this barrier gives $g=6.4\times10^{-7}$ nm, 5.6 times the linear result. The three digits of the answer belong to the stated law; for a real barrier even the first digit is uncertain.

**Unequal temperatures.** The constant lag requires both films to obey the same law. At fixed $W$ and $V$,

$$
\frac{\partial}{\partial T}\ln\frac{dX}{dt}=\frac{W-ZaV/X}{kT^2},
$$

which is $0.903/(0.02585\times300)=0.116\ \text{K}^{-1}$ at 2 nm. A film 0.1 K warmer thus grows about 1.2% faster there. Integrating the growth law for two films that both start at 1.00 nm, one of them 0.1 K warmer, gives a difference of $1.7\times10^{-3}$ nm when the cooler one reaches 2 nm. This is about 15,000 times $g$. To first order, a temperature difference of only $6.7\times10^{-6}$ K would match $g$.

The lag also ceases to be constant. If B is the warmer film by 0.1 K, the interval between the films' arrivals at the same thickness is $1.7\times10^{-4}$ s at 1.2 nm and 0.82 s at 2 nm. The initial difference is forgotten, while a continuing difference in conditions accumulates.

**Electron supply.** The fixed potential $V$ requires electrons to cross the oxide faster than growth consumes them. Consider tunnelling from a free-electron metal through a rectangular barrier of height $\phi$, with free-electron mass in the oxide. Let $w$ be the energy of motion normal to the film, measured down from the Fermi level. The transverse states fill a disc of area $2\pi w$ in momentum space, and two spins contribute. Let $T(w)$ here denote the transmission probability. We keep only its exponential factor, $e^{-2X\sqrt{2(\phi+w)}}$, and drop a prefactor that is of order one near the Fermi level for the values below. In atomic units the one-way flux is then

$$
J=\frac{2}{(2\pi)^3}\int_0^{E_F}2\pi w\,T(w)\,dw
=\frac{1}{2\pi^2}\int_0^{E_F}w\,e^{-2X\sqrt{2(\phi+w)}}\,dw.
$$

For $\phi=1$ eV and $E_F=8$ eV, numerical integration gives a supply $7\times10^4$ times the demand at 1 nm and $6\times10^4$ times at 2 nm. The demand is four electrons per TiO₂ unit, at roughly 30 units per nm³. This flat barrier leaves out the Mott potential, which opposes outgoing electrons and raises the barrier by 0.99 eV at the outer surface. With a linear rise from 1.00 to 1.99 eV, the same exponential estimate gives margins of about $1\times10^4$ at 1 nm and $9\times10^2$ at 2 nm. At the full Mott potential the forward and reverse electron fluxes balance, so a net flux requires $V$ to lie slightly below that value. If the reverse flux then falls by a Boltzmann factor, the required drop is about $kT$ divided by the margin. At 2 nm this is only $3\times10^{-5}$ V. If the receiving states are instead degenerate, as in a metal, the energy scale is about 0.13 eV rather than $kT$ and the drop is about $1\times10^{-4}$ V. Either value is small beside 0.99 V, so for $\phi=1$ eV treating $V$ as fixed is safe there. The margins do not last: with the rising barrier, supply falls to demand at about 2.75 nm (3.4 nm for the flat one), beyond which tunnelling alone could not maintain the fixed $V$. That thickness depends on the assumed barrier height and electron mass: with the same 0.99 eV rise it is about 3.5 nm for $\phi=0.5$ eV and 2.0 nm for $\phi=2$ eV, where the fixed $V$ would fail at the final thickness of this problem. It is not a prediction for real titanium oxide.

**Oxygen supply.** Air contains about 160 Torr of oxygen. If every arriving molecule reacted, the kinetic-theory flux $P/\sqrt{2\pi mkT}$, with $m$ the molecular mass, would permit $1.9\times10^7$ nm/s, far above the initial 203 nm/s. Below about $1.7\times10^{-3}$ Torr, arrival would limit growth at 1 nm. While both films are limited in this way they grow equally fast, and the gap does not shrink.

**Comparison with real titanium.** Titanium in air carries a native oxide a few nanometres thick, roughly, so the thickness range is realistic. The rate of 203 nm/s at 1 nm is an extreme extrapolation, and the 73 s depends strongly on $W$: raising $W$ by 0.1 eV at fixed $L$ multiplies it by $e^{0.1/0.02585}\approx48$, while leaving $g$ unchanged in the linear model. The fields, 9.9 MV/cm at 1 nm and 5.0 MV/cm at 2 nm, are high by the standards of thick oxide films, and the model contains no breakdown or field-made defects. Real surfaces also break the assumption of identical conditions. The 0.1 K example shows that this alone can move the gap from $10^{-7}$ to $10^{-3}$ nm. The calculated $g$ therefore measures how completely the law erases the starting thickness; it is not a difference to be expected between two real samples.
